# Variable-property deposition on a flat susceptor

A dilute precursor of mass fraction $w$ flows in a carrier gas over a flat plate that starts at $x=0$; $y$ is the distance from the plate. The free stream has velocity $U$, precursor mass fraction $w_0$, density $\rho_0$, viscosity $\mu_0$, diffusivity $D_0$ and kinematic viscosity $\nu_0=\mu_0/\rho_0$. The flux $J$ is the precursor mass reaching unit area of the plate in unit time, counted positive towards the plate. The Schmidt number is $\mathrm{Sc}=\mu/(\rho D)$.

**Result.** If $\mathrm{Sc}\ge1$, $\rho\mu$ and $\rho^2D$ are uniform across the boundary layer, and the plate absorbs the precursor completely, then

$$J\approx\alpha\,\rho_0D_0w_0\,\mathrm{Sc}^{1/3}\sqrt{\frac{U}{\nu_0x}},\qquad(1)$$

with $\alpha$ = 0.332. Equation (1) is exact within the model at $\mathrm{Sc}=1$. For $\mathrm{Sc}>1$ it lies below the model's exact flux by less than 2.1 percent of the value it gives. The temperature of the plate does not enter.

## Premises

The flow is steady, laminar and two-dimensional. The pressure is uniform, buoyancy is omitted, and the boundary-layer form of the equations is used. The precursor is dilute, so its consumption gives no normal velocity at the plate. It does not react in the gas, and thermal diffusion is omitted. Mass, momentum and precursor then obey

$$(\rho u)_x+(\rho v)_y=0,\qquad(2)$$

$$\rho uu_x+\rho vu_y=(\mu u_y)_y,\qquad(3)$$

$$\rho uw_x+\rho vw_y=(\rho Dw_y)_y,\qquad(4)$$

where subscripts denote derivatives. The conditions are $u=v=w=0$ at $y=0$, and $u\to U$, $w\to w_0$ far from the plate and at the leading edge. The flux is $J=(\rho Dw_y)_{y=0}$.

The property premises are $\rho\mu=\rho_0\mu_0$ and $\rho^2D=\rho_0^2D_0$. For an ideal gas at uniform pressure, $\rho\propto1/T$, so they mean $\mu\propto T$ and $D\propto T^2$. Their ratio is $\rho\mu/(\rho^2D)=\mathrm{Sc}$, which is therefore uniform too.

## Route 1: stretching the normal coordinate

### Removing the density

Replace $y$ by the Dorodnitsyn coordinate

$$Y=\int_0^y\frac{\rho}{\rho_0}\,dy'.$$

Equation (2) is satisfied by a stream function $\psi$ with $\rho u=\rho_0\psi_y$ and $\rho v=-\rho_0\psi_x|_y$. Since $\partial_y=(\rho/\rho_0)\partial_Y$, the first relation gives $u=\psi_Y$. The chain rule $\partial_x|_y=\partial_x|_Y+Y_x\partial_Y$ turns the convective operator into

$$\rho u\,\partial_x|_y+\rho v\,\partial_y=\rho\left(\psi_Y\,\partial_x|_Y-\psi_x|_Y\,\partial_Y\right),$$

because the two terms containing $Y_x$ cancel. The diffusive terms become

$$(\mu u_y)_y=\frac{\rho}{\rho_0}\left(\frac{\rho\mu}{\rho_0}u_Y\right)_Y=\rho\nu_0u_{YY},\qquad
(\rho Dw_y)_y=\frac{\rho}{\rho_0}\left(\frac{\rho^2D}{\rho_0}w_Y\right)_Y=\rho D_0w_{YY}.$$

The common factor $\rho$ drops out:

$$\psi_Y\psi_{xY}-\psi_x\psi_{YY}=\nu_0\psi_{YYY},\qquad \psi_Yw_x-\psi_xw_Y=D_0w_{YY}.\qquad(5)$$

These are constant-property equations. The flux transforms in the same way:

$$J=\left(\rho D\frac{\rho}{\rho_0}w_Y\right)_{Y=0}=\rho_0D_0\,(w_Y)_{Y=0}.$$

No temperature is left in the equations, the boundary conditions or the flux.

### Similarity solution

Set

$$\eta=Y\sqrt{\frac{U}{\nu_0x}},\qquad \psi=\sqrt{\nu_0Ux}\,f(\eta),\qquad w=w_0\,g(\eta).$$

Then $\psi_Y=Uf'$ and $\psi_x=\tfrac12\sqrt{\nu_0U/x}\,(f-\eta f')$, and (5) reduces to

$$f'''+\tfrac12ff''=0,\qquad g''+\tfrac12\mathrm{Sc}\,fg'=0,\qquad(6)$$

with $f(0)=f'(0)=g(0)=0$ and $f'(\infty)=g(\infty)=1$. Define

$$E(\eta)=\tfrac12\int_0^\eta f\,d\eta',\qquad \alpha=f''(0).$$

The equations integrate to $f''=\alpha e^{-E}$ and $g'=g'(0)e^{-\mathrm{Sc}\,E}$. The condition $g(\infty)=1$ fixes the wall slope $G=g'(0)$:

$$G(\mathrm{Sc})=\left[\int_0^\infty e^{-\mathrm{Sc}\,E}\,d\eta\right]^{-1},\qquad J=\rho_0D_0w_0\sqrt{\frac{U}{\nu_0x}}\;G(\mathrm{Sc}).\qquad(7)$$

At $\mathrm{Sc}=1$ the integral is $f'(\infty)/\alpha=1/\alpha$, so $G(1)=\alpha$.

### The number $\alpha$

Let $F(\xi)$ satisfy $F'''+\tfrac12FF''=0$ with $F(0)=F'(0)=0$ and $F''(0)=1$. The function $f(\eta)=\lambda F(\lambda\eta)$ satisfies the same equation. The condition $f'(\infty)=1$ requires $\lambda=F'(\infty)^{-1/2}$, hence

$$\alpha=\lambda^3=F'(\infty)^{-3/2}.$$

Near the origin, inserting a power series gives

$$F=\sum_{k\ge0}\left(-\tfrac12\right)^k\frac{A_k\,\xi^{3k+2}}{(3k+2)!},\qquad A_0=1,\quad A_k=\sum_{r=0}^{k-1}\binom{3k-1}{3r}A_rA_{k-1-r}.$$

The terms through $k=5$ are used up to $\xi=2$, with $F''=\exp(-\tfrac12\int_0^\xi F\,d\xi')$. Beyond this point the same exponential formula is continued. There $F$ in the exponent is found by integrating the trial decay $F''(2)\exp[-\tfrac12F(2)(\xi-2)]$ twice from the known values $F(2)$ and $F'(2)$. Integration of the resulting $F''$ gives $F'(\infty)$ = 2.08 and $\alpha$ = 0.332.

### The one-third power

Since $f'''=-\tfrac12ff''<0$ for $\eta>0$, $f''$ decreases. Repeated integration gives

$$\frac{E(\eta)}{\eta^3}=\frac14\int_0^1(1-r)^2f''(r\eta)\,dr\equiv e(\eta),$$

so $e$ decreases from $e(0)=\alpha/12$. With $\eta=z\,\mathrm{Sc}^{-1/3}$, (7) becomes

$$\frac{\mathrm{Sc}^{1/3}}{G}=\int_0^\infty\exp\left[-z^3e\left(z\,\mathrm{Sc}^{-1/3}\right)\right]dz.\qquad(8)$$

Raising $\mathrm{Sc}$ lowers the argument of $e$, raises $e$ and lowers the integral. Thus $G/\mathrm{Sc}^{1/3}$ increases with $\mathrm{Sc}$. For $\mathrm{Sc}\ge1$ the integrand is bounded by its integrable form at $\mathrm{Sc}=1$, so the limit may be taken inside the integral:

$$\lim_{\mathrm{Sc}\to\infty}\frac{G}{\mathrm{Sc}^{1/3}}=\frac{(\alpha/12)^{1/3}}{\Gamma(4/3)}\equiv\alpha_\infty.\qquad(9)$$

Its value is 0.339. Therefore $\alpha\le G/\mathrm{Sc}^{1/3}<\alpha_\infty$ for every finite $\mathrm{Sc}\ge1$. Replacing the ratio by its value at $\mathrm{Sc}=1$ gives (1) with the stated error bound.

## Route 2: velocity as the coordinate

### An equation for the shear stress

This route uses neither $Y$ nor the function $f$. Let $\tau=\mu u_y$ be the shear stress, and let $\Psi$ be the mass stream function, with $\rho u=\Psi_y$ and $\rho v=-\Psi_x$. At fixed $\Psi$, the convective operator is $\rho u\,\partial_x|_\Psi$, while $\partial_y=\rho u\,\partial_\Psi$. Equation (3) becomes

$$u_x|_\Psi=\tau_\Psi.$$

Now take $x$ and $u$ as independent variables, which requires $u$ to increase monotonically with $y$. The rule for exchanging variables gives

$$\Psi_x|_u=-u_x|_\Psi\,\Psi_u=-\tau_\Psi\Psi_u=-\tau_u.$$

Also $y_u=\mu/\tau$, so $\Psi_u=\rho u\,y_u=\rho\mu u/\tau$. Equality of the mixed derivatives of $\Psi$ yields

$$\frac{\partial}{\partial x}\left(\frac{\rho\mu u}{\tau}\right)+\frac{\partial^2\tau}{\partial u^2}=0.\qquad(10)$$

The density occurs only in the product $\rho\mu$, which is uniform by premise. Insert

$$\phi=\frac uU,\qquad \tau=\sqrt{\frac{\rho_0\mu_0U^3}{x}}\;S(\phi).$$

Equation (10) reduces to

$$SS''=-\tfrac12\phi,\qquad S'(0)=0,\quad S(1)=0.\qquad(11)$$

The first condition follows from (3) at the plate, where $u=v=0$ and hence $\tau_y=0$. The second states that the shear vanishes in the free stream. Write $\alpha=S(0)$.

### The precursor

Seek $w$ as a function of $u$ alone. By (3), the left side of (4) is $w_u\tau_y$. The diffusive flux is

$$\rho Dw_y=\rho D\frac{\tau}{\mu}w_u=\frac{\tau w_u}{\mathrm{Sc}}.$$

Dividing (4) by $u_y$ gives

$$w_u\tau_u=\frac{1}{\mathrm{Sc}}(\tau w_u)_u,\qquad\text{or}\qquad \tau w_{uu}=(\mathrm{Sc}-1)\,\tau_uw_u.$$

Thus $w_\phi\propto S^{\mathrm{Sc}-1}$. The conditions $w=0$ at $\phi=0$ and $w=w_0$ at $\phi=1$ fix the factor, and the wall flux is

$$J=\frac{w_0}{\mathrm{Sc}}\sqrt{\frac{\rho_0\mu_0U}{x}}\;\frac{\alpha^{\mathrm{Sc}}}{\int_0^1S^{\mathrm{Sc}-1}d\phi}
=\rho_0D_0w_0\sqrt{\frac{U}{\nu_0x}}\;G,\qquad G=\frac{\alpha^{\mathrm{Sc}}}{\int_0^1S^{\mathrm{Sc}-1}d\phi}.\qquad(12)$$

At $\mathrm{Sc}=1$ this is $G=\alpha$: the profiles $w/w_0$ and $u/U$ coincide, and $J=w_0\tau_w/U$, where $\tau_w$ is the wall shear stress.

### The number $\alpha$ from the shear equation

Scale (11) by $S=\alpha h(s)$ and $\phi=\alpha^{2/3}s$. Then $hh''=-s/2$, with $h(0)=1$ and $h'(0)=0$. If $s_0$ is the first zero of $h$, the condition $S(1)=0$ gives $\alpha=s_0^{-3/2}$.

The series $h=1-\sum_{k\ge1}b_ks^{3k}$ has $b_1=1/12$ and, for $k\ge2$,

$$3k(3k-1)\,b_k=\sum_{j=1}^{k-1}3j(3j-1)\,b_jb_{k-j}.$$

Terms through $k=9$ give $h_a=h(s_a)$ and $q_a=-h'(s_a)$ at $s_a=9/5$. For the remaining interval, multiply $h''=-s/(2h)$ by $2h'$ and integrate:

$$h'^2=q_a^2+\int_h^{h_a}\frac{s}{h'}\,dh'\quad\text{with }h'\text{ in the integral a dummy value of }h.$$

Replace $s(h)$ in this integral by the chord from $(h_a,s_a)$ to $(0,s_0)$, and set $h=h_ae^{-\ell}$. The length of the interval is then

$$s_0-s_a=h_a\int_0^\infty\frac{e^{-\ell}\,d\ell}{\sqrt{q_a^2+s_0\ell-(s_0-s_a)(1-e^{-\ell})}}.\qquad(13)$$

Repeated substitution gives $s_0$ = 2.09 and $\alpha$ = 0.332. The two routes agree on $\alpha$ to within 3 parts in a thousand.

### The one-third power from the shear equation

Define $\theta=\int_0^\phi d\phi'/S$ and $\Lambda=-\ln(S/\alpha)$. Since $d/d\theta=S\,d/d\phi$, (11) gives

$$\Lambda_\theta=-S',\qquad \Lambda_{\theta\theta}=-SS''=\tfrac12\phi,\qquad \Lambda_{\theta\theta\theta}=\tfrac12S.$$

All three of $\Lambda$, $\Lambda_\theta$ and $\Lambda_{\theta\theta}$ vanish at $\theta=0$. Hence

$$\frac{\Lambda}{\theta^3}=\frac14\int_0^1(1-r)^2S(r\theta)\,dr,$$

where $S$ is read as a function of $\theta$. It decreases because $S''<0$ and $S'(0)=0$. Equation (12) is $1/G=\int_0^\infty e^{-\mathrm{Sc}\,\Lambda}d\theta$. With $\theta=z\,\mathrm{Sc}^{-1/3}$, the exponent at fixed $z$ is $-z^3\Lambda/\theta^3$. It becomes more negative as $\mathrm{Sc}$ rises and tends to $-\alpha z^3/12$. So $G/\mathrm{Sc}^{1/3}$ rises from $\alpha$ at $\mathrm{Sc}=1$ to $(\alpha/12)^{1/3}/\Gamma(4/3)$, which establishes (1) again.

The ratio $G/\mathrm{Sc}^{1/3}$ has these values:

| $\mathrm{Sc}$ | Route 1, from (7) | Route 2, from (12) |
|---|---|---|
| 1 | 0.332 | 0.332 |
| 2 | 0.335 | 0.335 |
| 5 | 0.337 | 0.337 |
| 10 | 0.338 | 0.338 |

## Wall temperature and the choice of reference properties

The property group in (1) can be rewritten as

$$\rho D\,\mathrm{Sc}^{1/3}\sqrt{\frac{\rho}{\mu}}=\frac{\rho^2D}{\sqrt{\rho\mu}}\,\mathrm{Sc}^{1/3}.$$

Every factor on the right is uniform. The free-stream properties may therefore be replaced by those at the plate, or at any one temperature in the layer, without changing $J$. The replacement must be made in all properties together, while $U$ and $w_0$ remain free-stream values.

Heating the plate does change the physical profile. For an ideal gas, the product $\rho D$ at the plate grows as $T_w/T_0$, where $T_w$ and $T_0$ are the plate and free-stream temperatures. The gradient $w_y$ at the plate falls by the same factor, and their product stays fixed. Since neither route uses an energy equation, this also holds when $T_w$ varies with $x$.

## Trimethylindium in nitrogen over indium phosphide

Consider trimethylindium in N₂ over an InP substrate at 900 K. The free stream has a temperature of 300 K, a pressure of 10000 Pa, a velocity of 1 m/s and a trimethylindium mole fraction of 10⁻⁴. The substrate is modelled as completely absorbing. The free-stream viscosity is assumed to be 2 × 10⁻⁵ Pa s and the diffusivity 10⁻⁴ m²/s, so the fluxes below belong to this model.

The ideal-gas density is $\rho_0=pm_{\mathrm N}/(k_BT_0)$ = 0.112 kg/m³, where $m_{\mathrm N}$ is the mass of an N₂ molecule. This gives $\mathrm{Sc}$ = 1.78. To first order in the mole fraction, $w_0$ equals the mole fraction times the ratio of the molecular masses, or 5.71 × 10⁻⁴.

At $x$ = 5 cm the Reynolds number $Ux/\nu_0$ is 281. Equation (1) gives $J$ = 8.65 × 10⁻⁷ kg/(m² s). Division by the mass of a trimethylindium molecule gives 3.26 molecules per nm² and second. The full expression (7) gives $J$ = 8.72 × 10⁻⁷ kg/(m² s).

With properties at the substrate temperature, $\rho$ is divided by 3, $\mu$ is multiplied by 3, and $D$ is multiplied by 9. Equation (1) then returns 8.65 × 10⁻⁷ kg/(m² s), the same flux as before.

## What each route assumes

**Both routes** use the premises of (2)–(4): a steady laminar boundary layer at uniform pressure, a dilute precursor, no gas-phase reaction, no buoyancy and no thermal diffusion. Both take $w=0$ at the plate, a free stream of constant $U$ and $w_0$, and a concentration layer that starts with the velocity layer at $x=0$. Both take $\mathrm{Sc}\ge1$ and replace $G/\mathrm{Sc}^{1/3}$ by its value at $\mathrm{Sc}=1$ to reach (1).

**Route 1** uses uniform $\rho\mu$ to remove the density from the momentum equation, and uniform $\rho^2D$ to remove it from the precursor equation. It then assumes profiles that depend on $\eta$ alone. Its value of $\alpha$ rests on a truncated series and on the trial decay beyond $\xi=2$.

**Route 2** uses uniform $\rho\mu$ in the shear equation and uniform $\mathrm{Sc}$ in the precursor equation. Together these are equivalent to the property premises of Route 1. It further assumes that $u$ rises monotonically through the layer, that $\tau\sqrt{x}$ depends on $u$ alone, and that $w$ depends on $u$ alone. Its value of $\alpha$ rests on a truncated series and on the chord in (13).